# Does atomic packing explain why silicon (111) etches slowly?: test program

```python
"""
Result under test: the ideal Si(111) top plane is denser than Si(100) by
2/sqrt(3), about 15 percent, and this cannot explain a hundredfold slower etch.
Bond-dependent removal on the same lattice can produce such a ratio.

Symbols: a = cubic lattice constant; sigma = atoms per area in the top plane;
n = 8/a^3 = atom density; k2 = removal rate of atoms with at most two bonds;
k3 = k2*exp(-dE/kT) = removal rate of atoms with three bonds; R = etch rate.
Simulation lengths are in units of a and times in units of 1/k2.
Four-bonded atoms stay. No redeposition or second-neighbour effect is included.
Detached atoms remain in place until their own removal event.
"""
import itertools
import math
import random
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree

a_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9
T = 353.15
kT = const.k * T / const.e


def build_slab(u, v, w, repeats):
    """Diamond slab with periodic sides; w is the outward surface normal."""
    cell = np.array([u, v, w], float)
    fcc = [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]
    points = []
    for cube in itertools.product(range(-4, 5), repeat=3):
        for site in fcc:
            for shift in (0.0, 0.25):
                points.append(np.array(cube) + np.array(site) + shift)
    frac = np.array(points) @ np.linalg.inv(cell)
    # The normal offset cuts (111) between its widely spaced planes.
    frac += np.array([0.01, 0.01, -0.115])
    basis = frac[np.all((frac >= 0) & (frac < 1), axis=1)]
    assert len(basis) == round(8 * abs(np.linalg.det(cell)))
    cells = np.array(list(itertools.product(*[range(m) for m in repeats])))
    lengths = np.linalg.norm(cell, axis=1)
    xyz = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3) * lengths
    box = lengths * np.array(repeats)
    tree = cKDTree(xyz, boxsize=[box[0], box[1], box[2] + 5])
    _, index = tree.query(xyz, k=5, distance_upper_bound=0.45)
    count = len(xyz)
    neighbours = [[j for j in row if j != i and j < count]
                  for i, row in enumerate(index.tolist())]
    bonds = np.array([len(row) for row in neighbours])
    z = xyz[:, 2]
    top = z > z.max() - 0.05
    area = box[0] * box[1]
    planes = len(np.unique(np.round(z, 6)))
    assert len(set(bonds[top])) == 1
    start_bonds = bonds.copy()
    start_bonds[z < z.min() + 0.6] = 99
    return dict(neighbours=neighbours, bonds=start_bonds.tolist(),
                area=area, sigma=top.sum() / area, depth=z.max() - z,
                top_bonds=int(bonds[top][0]), spacing=box[2] / planes,
                double=(z > z.max() - 0.2).sum() / area)


def etch(slab, slow_rate, seed):
    """Kinetic Monte Carlo; returns speed in a*k2 and front lead in a."""
    rng = random.Random(seed)
    bonds = slab["bonds"].copy()
    neighbours = slab["neighbours"]
    total = len(bonds)
    fast = [i for i, b in enumerate(bonds) if b <= 2]
    slow = [i for i, b in enumerate(bonds) if b == 3]
    position = [0] * total
    for pool in (fast, slow):
        for place, atom in enumerate(pool):
            position[atom] = place

    def take(pool, atom):
        place = position[atom]
        last = pool.pop()
        if last != atom:
            pool[place] = last
            position[last] = place

    # A deep reserve is needed because equal-rate etching spreads the front.
    first, final = round(0.2 * total), round(0.4 * total)
    time, start_time = 0.0, 0.0
    for removed in range(1, final + 1):
        fast_total = len(fast)
        rate = fast_total + slow_rate * len(slow)
        time += 1 / rate
        if rng.random() * rate < fast_total:
            pool = fast
        else:
            pool = slow
        atom = pool[int(rng.random() * len(pool))]
        take(pool, atom)
        bonds[atom] = -1
        for other in neighbours[atom]:
            b = bonds[other]
            if b < 0:
                continue
            assert b < 90, "etch front reached the frozen bottom"
            bonds[other] = b - 1
            if b == 4:
                position[other] = len(slow)
                slow.append(other)
            elif b == 3:
                take(slow, other)
                position[other] = len(fast)
                fast.append(other)
        if removed == first:
            start_time = time
    speed = (final - first) / (8 * slab["area"] * (time - start_time))
    deepest = slab["depth"][np.array(bonds) == -1].max()
    return speed, deepest - final / (8 * slab["area"])


def mean_speed(slab, barrier, seeds=(11, 12, 13)):
    runs = np.array([etch(slab, math.exp(-barrier / kT), s) for s in seeds])
    error = np.std(runs[:, 0], ddof=1) / math.sqrt(len(runs))
    return runs[:, 0].mean(), error, runs[:, 1].mean()


slabs = {
    "100": build_slab((1, 0, 0), (0, 1, 0), (0, 0, 1), (14, 14, 20)),
    "111": build_slab((.5, -.5, 0), (.5, .5, -1), (1, 1, 1), (24, 14, 10)),
    "110": build_slab((.5, -.5, 0), (0, 0, 1), (.5, .5, 0), (160, 6, 30)),
}

# Lattice counts against the closed formulas and atom conservation.
formula = {"100": 2, "111": 4 / math.sqrt(3), "110": 2 * math.sqrt(2)}
for face, slab in slabs.items():
    assert abs(slab["sigma"] - formula[face]) < 1e-9
    assert abs(slab["sigma"] - 8 * slab["spacing"]) < 1e-9
assert [slabs[f]["top_bonds"] for f in ("100", "111", "110")] == [2, 3, 3]
density_ratio = slabs["111"]["sigma"] / slabs["100"]["sigma"]
double_ratio = slabs["111"]["double"] / slabs["100"]["sigma"]
assert abs(double_ratio - 2 * density_ratio) < 1e-9

print(f"Si lattice constant: {a_nm:.4f} nm")
print(f"temperature: {T:.2f} K; kT: {kT:.5f} eV")
for face, slab in slabs.items():
    density = slab["sigma"] / a_nm**2
    print(f"({face}) top density: {density:.3f} nm^-2; "
          f"bonds kept per atom: {slab['top_bonds']}")
    print(f"({face}) mean plane spacing: {slab['spacing']*a_nm:.4f} nm")
print(f"density ratio (111)/(100), one plane: {density_ratio:.4f}")
print(f"density ratio (111)/(100), double plane: {double_ratio:.4f}")
print(f"density ratio (110)/(111): "
      f"{slabs['110']['sigma']/slabs['111']['sigma']:.4f}")

# Equal rates test density and geometry without a bonding preference.
barriers = (0.0, 0.20, 0.30)
speed = {}
for barrier in barriers:
    print(f"dE = {barrier:.2f} eV: k3/k2 = {math.exp(-barrier/kT):.3e}")
    for face, slab in slabs.items():
        speed[face, barrier], error, lead = mean_speed(slab, barrier)
        print(f"  R({face}) = {speed[face, barrier]:.6f} +/- {error:.6f} "
              f"a*k2; deepest minus mean depth: {lead:.2f} a")
    ratio = speed["111", barrier] / speed["100", barrier]
    print(f"  simulated R111/R100: {ratio:.5f}")
null_ratio = speed["111", 0.0] / speed["100", 0.0]
assert 0.5 < null_ratio < 2
assert speed["111", .30] < speed["110", .30] < speed["100", .30]
assert speed["111", .30] / speed["100", .30] < 0.03

# Scaling with k3 distinguishes chain unzipping from repeated slow events.
log_rate_change = (0.30 - 0.20) / kT
power = {f: math.log(speed[f, .20] / speed[f, .30]) / log_rate_change
         for f in slabs}
for face in slabs:
    print(f"power of k3 in R({face}), 0.20 to 0.30 eV: {power[face]:.3f}")
assert 0.3 < power["110"] < 0.7
assert 0.7 < power["111"] < 1.2
assert abs(power["100"]) < 0.1

# Predict the barrier for the rough ratio, then test it with new random runs.
rough_ratio = 100.0
log_ratios = [math.log(speed["100", e] / speed["111", e])
              for e in (.20, .30)]
needed = .20 + .10 * (math.log(rough_ratio) - log_ratios[0]) / (
    log_ratios[1] - log_ratios[0])
new_100 = mean_speed(slabs["100"], needed, (21, 22, 23))[0]
new_111 = mean_speed(slabs["111"], needed, (21, 22, 23))[0]
checked_ratio = new_100 / new_111
print(f"rough target R100/R111: {rough_ratio:.0f}")
print(f"model dE for target: {needed:.3f} eV")
print(f"fresh simulation at that dE, R100/R111: {checked_ratio:.1f}")
# Tolerance covers finite samples and curvature of the interpolated logarithm.
assert abs(checked_ratio / rough_ratio - 1) < 0.20
print(f"kT ln(target): {kT*math.log(rough_ratio):.4f} eV")
print(f"kT ln(density ratio): {kT*math.log(density_ratio):.5f} eV")

# Engineering example; rates and ratio are rough typical inputs.
R100 = 1.0
minutes, opening = 60.0, 100.0
angle = math.acos(np.dot([0, 0, 1], [1, 1, 1]) / math.sqrt(3))
k2_physical = R100 * 1000 / 60 / (new_100 * a_nm)
print(f"rough R100: {R100:.2f} um/min; inferred k2: {k2_physical:.1f} s^-1")
print(f"equal per-atom initial R111: {R100*density_ratio:.4f} um/min")
print(f"inverse-density R111: {R100/density_ratio:.4f} um/min")
print(f"rough-ratio R111: {R100/rough_ratio*1000:.2f} nm/min")
print(f"wall angle: {math.degrees(angle):.2f} deg; "
      f"V-groove limit R111/R100: {math.cos(angle):.4f}")
print(f"mask opening: {opening:.0f} um; etch time: {minutes:.0f} min")
for label, R111 in (("rough ratio", R100 / rough_ratio),
                    ("inverse density, sloped walls only", R100 / density_ratio)):
    normals = np.array([[-math.sin(angle), -math.cos(angle)], [0, -1]])
    corner = np.linalg.solve(normals, np.array([R111, R100]) * minutes)
    width = opening - 2 * corner[0]
    formula_width = opening + 2 * minutes * (
        R111 - R100 * math.cos(angle)) / math.sin(angle)
    assert abs(width - formula_width) < 1e-9
    undercut = R111 * minutes / math.sin(angle)
    print(f"{label}: floor {width:.2f} um; undercut per side {undercut:.2f} um")

# Sizes of neglected effects, using rough bath and wafer parameters.
miscut = 0.5
step_flow = R100 * 1000 * math.tan(math.radians(miscut))
activation = 0.6
temperature_change = math.expm1(
    activation * const.e / const.k * (1 / T - 1 / (T + 1)))
ratio_change = math.expm1(
    needed * power["111"] * const.e / const.k * (1 / T - 1 / (T + 1)))
atom_flux = 8 / (a_nm * 1e-9)**3 * R100 * 1e-6 / 60
hydroxide, diffusion, film = 5000.0, 5e-9, 50e-6
supply = hydroxide * const.N_A * diffusion / film
print(f"miscut {miscut:.1f} deg, step speed R100: {step_flow:.2f} nm/min")
print(f"R100 change for +1 K at rough {activation:.1f} eV: "
      f"{100*temperature_change:.2f} percent")
print(f"model R111/R100 change for +1 K: {100*ratio_change:.2f} percent")
print(f"OH- inputs: {hydroxide/1000:.0f} mol/L, {diffusion:.1e} m^2/s, "
      f"film {film*1e6:.0f} um")
print(f"OH- demand/supply, two per Si: {100*2*atom_flux/supply:.3f} percent")
print("OK")
```

Printed output:

```
Si lattice constant: 0.5431 nm
temperature: 353.15 K; kT: 0.03043 eV
(100) top density: 6.781 nm^-2; bonds kept per atom: 2
(100) mean plane spacing: 0.1358 nm
(111) top density: 7.830 nm^-2; bonds kept per atom: 3
(111) mean plane spacing: 0.1568 nm
(110) top density: 9.589 nm^-2; bonds kept per atom: 3
(110) mean plane spacing: 0.1920 nm
density ratio (111)/(100), one plane: 1.1547
density ratio (111)/(100), double plane: 2.3094
density ratio (110)/(111): 1.2247
dE = 0.00 eV: k3/k2 = 1.000e+00
  R(100) = 0.923320 +/- 0.006575 a*k2; deepest minus mean depth: 2.83 a
  R(111) = 0.905147 +/- 0.008552 a*k2; deepest minus mean depth: 2.74 a
  R(110) = 0.908376 +/- 0.010593 a*k2; deepest minus mean depth: 3.42 a
  simulated R111/R100: 0.98032
dE = 0.20 eV: k3/k2 = 1.399e-03
  R(100) = 0.113806 +/- 0.001766 a*k2; deepest minus mean depth: 0.75 a
  R(111) = 0.006022 +/- 0.000216 a*k2; deepest minus mean depth: 0.14 a
  R(110) = 0.014541 +/- 0.000253 a*k2; deepest minus mean depth: 0.47 a
  simulated R111/R100: 0.05291
dE = 0.30 eV: k3/k2 = 5.233e-05
  R(100) = 0.114712 +/- 0.002113 a*k2; deepest minus mean depth: 1.00 a
  R(111) = 0.000335 +/- 0.000010 a*k2; deepest minus mean depth: 0.10 a
  R(110) = 0.002607 +/- 0.000152 a*k2; deepest minus mean depth: 0.24 a
  simulated R111/R100: 0.00292
power of k3 in R(100), 0.20 to 0.30 eV: -0.002
power of k3 in R(111), 0.20 to 0.30 eV: 0.879
power of k3 in R(110), 0.20 to 0.30 eV: 0.523
rough target R100/R111: 100
model dE for target: 0.258 eV
fresh simulation at that dE, R100/R111: 85.1
kT ln(target): 0.1401 eV
kT ln(density ratio): 0.00438 eV
rough R100: 1.00 um/min; inferred k2: 269.4 s^-1
equal per-atom initial R111: 1.1547 um/min
inverse-density R111: 0.8660 um/min
rough-ratio R111: 10.00 nm/min
wall angle: 54.74 deg; V-groove limit R111/R100: 0.5774
mask opening: 100 um; etch time: 60 min
rough ratio: floor 16.62 um; undercut per side 0.73 um
inverse density, sloped walls only: floor 142.43 um; undercut per side 63.64 um
miscut 0.5 deg, step speed R100: 8.73 nm/min
R100 change for +1 K at rough 0.6 eV: 5.73 percent
model R111/R100 change for +1 K: 2.12 percent
OH- inputs: 5 mol/L, 5.0e-09 m^2/s, film 50 um
OH- demand/supply, two per Si: 0.553 percent
OK
```
